# Dispersion Energy of a Molecule with Its Cubic Images: Benzene: test program

```python
"""Dispersion energy of a neutral molecule with its simple-cubic images.
Result under test, for the isotropic part of the dipole dispersion energy:
E per cell = -S6*C6/(2 L^6),  S6 = sum' |n|^-6 = 8.40,
so an isotropic part of size eps needs L = (S6*C6/(2 eps))^(1/6).
L: cell side; C6: pair coefficient in -C6/R^6; n: nonzero integer triples.
C6 of benzene comes from time-dependent Hartree-Fock polarizabilities
at imaginary frequency (Casimir-Polder integral).
Internal molecular work is in atomic units; the estimate itself is in SI."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf import gto, scf, symm, lib

hbar, e, eps0, c = const.hbar, const.e, const.epsilon_0, const.c
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
alpha_unit = const.physical_constants["atomic unit of electric polarizability"][0]
coulomb = 4 * np.pi * eps0
meV, nm = 1e-3 * e, 1e-9


def lattice(m):
    g = np.arange(-m, m + 1)
    pts = np.array(np.meshgrid(g, g, g, indexing="ij")).reshape(3, -1).T
    return pts[np.any(pts != 0, axis=1)].astype(float)


def dipole_tensor(pts):
    r = np.linalg.norm(pts, axis=1)
    u = pts / r[:, None]
    return (3 * u[:, :, None] * u[:, None, :] - np.eye(3)) / r[:, None, None]**3


# ---- Lattice sum: explicit points plus tail, against a theta integral ----
cutoff = 30
points = lattice(cutoff)
dist2 = np.sum(points**2, axis=1)
inside = dist2 <= cutoff**2
points, dist2 = points[inside], dist2[inside]
S6 = np.sum(dist2**-3) + 4 * np.pi / (3 * cutoff**3)
S8 = np.sum(dist2**-4) + 4 * np.pi / (5 * cutoff**5)
integers = np.arange(1, 12)


def theta(t):
    if t < np.pi:
        return np.sqrt(np.pi / t) * (1 + 2 * np.sum(np.exp(-np.pi**2 * integers**2 / t)))
    return 1 + 2 * np.sum(np.exp(-t * integers**2))


def theta_integrand(t):
    return 0.5 * t**2 * (theta(t)**3 - 1)


S6_theta = quad(theta_integrand, 0, np.pi)[0] + quad(theta_integrand, np.pi, 60)[0]
assert abs(S6 - S6_theta) < 1e-5
assert abs(S6 - 8.40) < 0.005

# ---- Factor 1/2 and additivity: zero-point energy of an oscillator array ----
m = 6
near = lattice(m)
T_near = dipole_tensor(near)
size = 2 * m + 1
T_grid = np.zeros((size, size, size, 3, 3))
index = near.astype(int) % size
T_grid[index[:, 0], index[:, 1], index[:, 2]] = T_near
T_q = np.fft.fftn(T_grid, axes=(0, 1, 2)).real.reshape(-1, 3, 3)
coupling = 1e-3   # polarizability volume divided by cell volume
modes = np.sqrt(1 - coupling * np.linalg.eigvalsh(T_q))
array_energy = 0.5 * np.mean(np.sum(modes - 1, axis=1))
london_C6 = 0.75 * coupling**2
array_ratio = array_energy / (-0.5 * london_C6 * S6)
assert abs(array_ratio - 1) < 5e-3   # the six-cell cutoff and many-body terms both lower the ratio

# ---- Benzene: Hartree-Fock ground state ----
r_CC, r_CH = 0.140 * nm, 0.109 * nm
atoms = []
for k in range(6):
    direction = np.array([np.cos(k * np.pi / 3), np.sin(k * np.pi / 3), 0.0])
    atoms.append(("C", tuple(direction * r_CC / bohr)))
    atoms.append(("H", tuple(direction * (r_CC + r_CH) / bohr)))
basis = {"C": "aug-cc-pvdz", "H": "cc-pvdz"}
mol = gto.M(atom=atoms, unit="Bohr", basis=basis, symmetry=True, verbose=0)
assert mol.groupname == "D2h"
mf = scf.RHF(mol).density_fit()
mf.conv_tol = 1e-10
mf.kernel()
assert mf.converged
occ = np.where(mf.mo_occ > 0)[0]
vir = np.where(mf.mo_occ == 0)[0]
order = np.concatenate([occ, vir])
C = np.array(mf.mo_coeff)[:, order]
energy = np.array(mf.mo_energy)[order]
irreps = np.array(symm.label_orb_symm(mol, mol.irrep_id, mol.symm_orb, C))
no, nv = len(occ), len(vir)

# ---- Response matrices in each dipole symmetry block ----
fitted = np.concatenate([C.T @ lib.unpack_tril(np.asarray(block)) @ C
                         for block in mf.with_df.loop()])
naux = fitted.shape[0]
Loo = fitted[:, :no, :no].reshape(naux, -1)
Lov = fitted[:, :no, no:].reshape(naux, -1)
Lvv = fitted[:, no:, no:].reshape(naux, -1)
oovv = (Loo.T @ Lvv).reshape(no, no, nv, nv)
ovov = (Lov.T @ Lov).reshape(no, nv, no, nv)
del fitted, Loo, Lov, Lvv
position = mol.intor("int1e_r")
pair_irrep = irreps[:no, None] ^ irreps[None, no:]
excitations, strengths = [], []
for axis in range(3):
    mu = C[:, :no].T @ position[axis] @ C[:, no:]
    top = np.unravel_index(np.argmax(abs(mu)), mu.shape)
    in_block = pair_irrep == pair_irrep[top]
    assert np.max(abs(mu[~in_block])) < 1e-5
    I, A = np.where(in_block)
    Ir, Ic, Ar, Ac = I[:, None], I[None, :], A[:, None], A[None, :]
    gap = np.diag(energy[no + A] - energy[I])
    direct, exchange = oovv[Ir, Ic, Ar, Ac], ovov[Ir, Ac, Ic, Ar]
    plus = gap + 4 * ovov[Ir, Ar, Ic, Ac] - direct - exchange
    minus = gap - direct + exchange
    root = np.linalg.cholesky(minus)
    w2, vectors = eigh(root.T @ plus @ root)
    assert w2[0] > 0
    excitations.append(np.sqrt(w2))
    strengths.append(4 * (vectors.T @ (root.T @ mu[I, A]))**2)


def polarizability(w):
    return np.array([np.sum(s / (x**2 + w**2))
                     for s, x in zip(strengths, excitations)])


alpha_static = polarizability(0.0)
assert abs(alpha_static[0] / alpha_static[1] - 1) < 1e-3   # hexagonal symmetry

# Static response against the induced dipole in a small real field
field = 0.002
mol_field = gto.M(atom=[(mol.atom_symbol(i), tuple(r))
                        for i, r in enumerate(mol.atom_coords())],
                  unit="Bohr", basis=basis, symmetry=False, verbose=0)
mf_field = scf.RHF(mol_field).density_fit()
mf_field.with_df = mf.with_df
h_field = mf.get_hcore() + field * position[0]
mf_field.get_hcore = lambda *args: h_field
mf_field.conv_tol, mf_field.conv_tol_grad = 1e-10, 1e-6
density = np.array(mf.make_rdm1())
mf_field.kernel(dm0=density)
assert mf_field.converged
alpha_field = -np.sum(np.array(mf_field.make_rdm1()) * position[0]) / field
assert abs(alpha_field / alpha_static[0] - 1) < 3e-3

# ---- Casimir-Polder integral in SI, against the sum over excitations ----
x, weight = np.polynomial.legendre.leggauss(24)
w_au = 0.5 * (1 + x) / (1 - x)
dw_au = weight * 1.0 / (1 - x)**2
alpha_w = np.array([polarizability(w) for w in w_au]) * alpha_unit
dw = dw_au * hartree / hbar
alpha_mean = alpha_w.mean(axis=1)
C6 = 3 * hbar / np.pi / coulomb**2 * np.sum(dw * alpha_mean**2)
all_w = np.concatenate(excitations)
all_s = np.concatenate(strengths) / 3
pair_w = all_w[:, None] * all_w[None, :] * (all_w[:, None] + all_w[None, :])
C6_states = 1.5 * np.sum(all_s[:, None] * all_s[None, :] / pair_w)
C6_au = C6 / (hartree * bohr**6)
assert abs(C6_au / C6_states - 1) < 1e-4

# ---- Box size, checked by summing over explicit images ----
target = 1.0 * meV


def box(coefficient, eps):
    return (S6 * coefficient / (2 * eps))**(1 / 6)


L = box(C6, target)
explicit = -0.5 * np.sum(C6 / np.linalg.norm(points * L, axis=1)**6)
assert abs(explicit / (-target) - 1) < 1e-4

# ---- Anisotropy: full tensor interaction for two orientations ----
S6_near = np.sum(np.linalg.norm(near, axis=1)**-6)
T_squared = np.sum(T_near @ T_near, axis=0)
assert np.allclose(T_squared, 2 * S6_near * np.eye(3), atol=1e-10)
tilt = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], float)
tilt = (tilt / np.linalg.norm(tilt, axis=1)[:, None]).T
aniso = []
for rotation in (np.eye(3), tilt):
    total = 0.0
    for step, tensor in zip(dw, alpha_w):
        aT = (rotation @ np.diag(tensor) @ rotation.T) @ T_near
        total += step * np.einsum("nij,nji->", aT, aT)
    aniso.append(total / (6 * S6_near * np.sum(dw * alpha_mean**2)))

# ---- Molecular extent: C6 shared equally among carbon-site pairs ----
angles = np.arange(6) * np.pi / 3
sites = r_CC * np.array([np.cos(angles), np.sin(angles), 0 * angles]).T
shifts = (sites[:, None] - sites[None, :]).reshape(-1, 3)


def extent_ratio(side):
    d = near[None] + shifts[:, None] / side
    return np.mean(np.sum(np.sum(d**2, axis=2)**-3, axis=1)) / S6_near


def extent_leading(side):
    return 10 * r_CC**2 * S8 / (S6 * side**2)


assert abs((extent_ratio(4 * L) - 1) / extent_leading(4 * L) - 1) < 0.05
L_extent = brentq(lambda s: S6 * C6 * extent_ratio(s) / (2 * s**6) / target - 1,
                  0.8 * L, 1.5 * L)

# ---- Quadrupole electrostatics, from the Hartree-Fock density ----
# Correlation at MP2 level reduces the magnitude of these energies by about a quarter.


def P4(u):
    return (35 * u**4 - 30 * u**2 + 3) / 8


d, cosine = 0.005, 0.8
charges = [(1, d), (-2, 0.0), (1, -d)]
separation = np.array([np.sqrt(1 - cosine**2), 0, cosine])
pair_energy = sum(q1 * q2 / np.linalg.norm(separation + np.array([0, 0, z2 - z1]))
                  for q1, z1 in charges for q2, z2 in charges)
assert abs(pair_energy / (6 * (2 * d**2)**2 * P4(cosine)) - 1) < 0.01
second = mol.intor("int1e_rr").reshape(3, 3, mol.nao, mol.nao)
electron = -np.einsum("xyij,ji->xy", second, density)
nuclear = np.einsum("a,ax,ay->xy", mol.atom_charges(), mol.atom_coords(), mol.atom_coords())
moment = electron + nuclear
theta_zz = (1.5 * moment[2, 2] - 0.5 * np.trace(moment)) * e * bohr**2
radius = np.sqrt(dist2)
quad_sums, quad_energies = [], []
for normal in (np.array([0, 0, 1.0]), np.ones(3) / np.sqrt(3)):
    s = np.sum(P4(points @ normal / radius) / radius**5)
    quad_sums.append(s)
    quad_energies.append(3 * theta_zz**2 * s / (coulomb * L**5))

# ---- Retardation length from the effective excitation frequency ----
alpha0 = alpha_static.mean() * alpha_unit
omega_eff = 4 * C6 * coulomb**2 / (3 * hbar * alpha0**2)
retardation_length = c / omega_eff

print(f"Shell 1 contribution, 6 images: {6 / 1**3:.4f}")
print(f"Shell 2 contribution, 12 images: {12 / 2**3:.4f}")
print(f"Shell 3 contribution, 8 images: {8 / 3**3:.4f}")
print(f"Shell 4 contribution, 6 images: {6 / 4**3:.4f}")
print(f"Sum of first four shells: {6 + 12 / 8 + 8 / 27 + 6 / 64:.4f}")
print(f"S6, explicit sum plus tail: {S6:.5f}")
print(f"S6, theta integral: {S6_theta:.5f}")
print(f"S8: {S8:.4f}")
print(f"Oscillator array energy / formula: {array_ratio:.5f}")
print(f"CC bond length: {r_CC / nm:.3f} nm")
print(f"CH bond length: {r_CH / nm:.3f} nm")
print(f"Number of basis functions: {mol.nao}")
print(f"Static alpha in plane: {alpha_static[0] * alpha_unit:.4e} C m^2/V")
print(f"Same, from finite field: {alpha_field * alpha_unit:.4e} C m^2/V")
print(f"Static alpha along normal: {alpha_static[2] * alpha_unit:.4e} C m^2/V")
print(f"Static alpha, mean: {alpha0:.4e} C m^2/V")
print(f"C6: {C6:.4e} J m^6")
print(f"C6 converted: {C6_au:.1f} hartree bohr^6")
print(f"C6 from excitation sum: {C6_states:.1f} hartree bohr^6")
print(f"Target isotropic dispersion energy: {target / meV:.3f} meV")
print(f"Box side L for target: {L / nm:.4f} nm")
print(f"Box side L converted: {L / bohr:.2f} bohr")
print(f"Energy from explicit images at L: {explicit / meV:.5f} meV")
print(f"Box side for 0.1 meV: {box(C6, 0.1 * meV) / nm:.4f} nm")
print(f"Box side if C6 is 10% larger: {box(1.1 * C6, target) / nm:.4f} nm")
print(f"Tensor / isotropic energy, normal [001]: {aniso[0]:.4f}")
print(f"Tensor / isotropic energy, normal [111]: {aniso[1]:.4f}")
print(f"Site model / point energy at L: {extent_ratio(L):.4f}")
print(f"Leading extent correction at L: {extent_leading(L):.4f}")
print(f"Box side for target in site model: {L_extent / nm:.4f} nm")
print(f"Quadrupole moment along normal: {theta_zz:.4e} C m^2")
print(f"Quadrupole lattice sum, normal [001]: {quad_sums[0]:.4f}")
print(f"Quadrupole lattice sum, normal [111]: {quad_sums[1]:.4f}")
print(f"Quadrupole energy at L, normal [001]: {quad_energies[0] / meV:.3f} meV")
print(f"Quadrupole energy at L, normal [111]: {quad_energies[1] / meV:.3f} meV")
print(f"Effective excitation energy: {hbar * omega_eff / e:.2f} eV")
print(f"Retardation length c/omega: {retardation_length / nm:.2f} nm")
print("all good")
```

Output:

```
Shell 1 contribution, 6 images: 6.0000
Shell 2 contribution, 12 images: 1.5000
Shell 3 contribution, 8 images: 0.2963
Shell 4 contribution, 6 images: 0.0938
Sum of first four shells: 7.8900
S6, explicit sum plus tail: 8.40192
S6, theta integral: 8.40192
S8: 6.9458
Oscillator array energy / formula: 0.99776
CC bond length: 0.140 nm
CH bond length: 0.109 nm
Number of basis functions: 168
Static alpha in plane: 1.3167e-39 C m^2/V
Same, from finite field: 1.3168e-39 C m^2/V
Static alpha along normal: 7.4718e-40 C m^2/V
Static alpha, mean: 1.1269e-39 C m^2/V
C6: 1.6851e-76 J m^6
C6 converted: 1760.1 hartree bohr^6
C6 from excitation sum: 1760.1 hartree bohr^6
Target isotropic dispersion energy: 1.000 meV
Box side L for target: 1.2810 nm
Box side L converted: 24.21 bohr
Energy from explicit images at L: -0.99998 meV
Box side for 0.1 meV: 1.8802 nm
Box side if C6 is 10% larger: 1.3015 nm
Tensor / isotropic energy, normal [001]: 1.0271
Tensor / isotropic energy, normal [111]: 0.9885
Site model / point energy at L: 1.1170
Leading extent correction at L: 0.0987
Box side for target in site model: 1.3040 nm
Quadrupole moment along normal: -3.1306e-39 C m^2
Quadrupole lattice sum, normal [001]: 3.1082
Quadrupole lattice sum, normal [111]: -2.0721
Quadrupole energy at L, normal [001]: 1.486 meV
Quadrupole energy at L, normal [111]: -0.991 meV
Effective excitation energy: 13.67 eV
Retardation length c/omega: 14.43 nm
all good
```
